# Why does the breakdown voltage of an abrupt junction go as $N^{-3/4}$, and is $4V_B^2/(\varepsilon\mu F_c^3)$ a true lower limit?

**Question**

I have a vertical GaN diode: a heavily doped p side on an n-type drift layer with a donor density of 10¹⁶ cm⁻³. Electrons and holes are both assigned the ionisation coefficient $\alpha=\beta=AF^n$ with $n=7$. My depletion-layer algebra gives $V=\varepsilon F^2/(2eN)$, which suggests a breakdown voltage proportional to $1/N$. The result I was given says $N^{-3/4}$, together with a drift-layer resistance $R_{\rm on}=4V_B^2/(\varepsilon\mu F_c^3)$. Where does the missing quarter power come from, which layer thickness is hidden in the resistance, and can another drift layer with the same breakdown voltage have a lower resistance?

---

**Answer**

The missing quarter power comes from the peak field at breakdown, which is not a constant but rises as $N^{1/(n+1)}$. The resistance belongs to a layer that is just fully depleted at breakdown. A somewhat thinner layer with the same breakdown voltage has a lower resistance, so the formula is the limit for one shape of field, not for all of them. The seven problems below derive this step by step.

**Conventions and premises.** $e>0$ is the elementary charge, $\varepsilon$ the absolute permittivity, and $F$ the magnitude of the field. The junction is at $x=0$ and the n layer extends to $x>0$. The donors have uniform density $N$ and are all ionised. The depleted region contains no mobile charge in Poisson's equation, and the voltage drop in the p side is set to zero. $V$ is the whole potential drop across the depleted layer, that is, reverse bias plus built-in potential. The ionisation coefficients depend on the local field, with $n>1$. Resistances are specific ones, resistance times area.

## Problem 1: field and voltage

*Find the field profile in the depleted layer, and express its width $W$ and the voltage $V$ through the peak field $F_m$.*

**Solution.** Poisson's equation with charge density $eN$ makes the field magnitude fall linearly away from the junction:

$$\frac{dF}{dx}=-\frac{eN}{\varepsilon},\qquad F(x)=F_m-\frac{eN}{\varepsilon}x .$$

The field vanishes at the edge of the depleted region, which gives

$$W=\frac{\varepsilon F_m}{eN}.$$

The voltage is the area of the triangle under $F(x)$:

$$V=\int_0^W F\,dx=\frac{F_mW}{2}=\frac{\varepsilon F_m^2}{2eN}.$$

This is the formula in the question. It would give $V_B\propto 1/N$ if $F_m$ had the same value at breakdown for every $N$. Whether it does is decided by the ionisation process.

## Problem 2: the breakdown condition

*Electrons enter the depleted layer at $x=0$ with current density $j_{n0}$, and holes enter at $x=W$ with $j_{pW}$. Find the total current density for $\alpha=\beta$ in the steady state, without recombination or thermal generation inside the layer.*

**Solution.** Under reverse bias, electrons drift towards $+x$ and holes towards $-x$, so both contribute current of the same sign. Let $j_n$ and $j_p$ be the magnitudes. Each ionisation event creates one electron and one hole, hence

$$\frac{dj_n}{dx}=\alpha j_n+\beta j_p,\qquad \frac{dj_p}{dx}=-\alpha j_n-\beta j_p .$$

The sum $j=j_n+j_p$ is therefore independent of $x$. With $\alpha=\beta$ the first equation becomes $dj_n/dx=\alpha j$. Integrating it across the layer gives

$$j_n(W)-j_n(0)=j\,I,\qquad I=\int_0^W\alpha\,dx .$$

The boundary values are $j_n(0)=j_{n0}$ and $j_n(W)=j-j_{pW}$. Inserting them yields

$$j=\frac{j_{n0}+j_{pW}}{1-I}\equiv M\,(j_{n0}+j_{pW}),\qquad M=\frac{1}{1-I}.$$

The multiplication factor $M$ diverges as $I$ rises to 1. Avalanche breakdown is thus defined by

$$\int_0^W\alpha\,dx=1 .$$

Equal coefficients make $M$ independent of which carrier starts the avalanche, because the entering currents appear only as a sum.

## Problem 3: the critical field

*Evaluate the breakdown condition for $\alpha=AF^n$ and find the peak field $F_c$ at breakdown. Which part of the layer does the ionising?*

**Solution.** Since the field is linear in $x$, the integral can be taken over the field, with $dx=-(\varepsilon/eN)\,dF$:

$$I=\frac{\varepsilon A}{eN}\int_0^{F_m}F^n\,dF=\frac{\varepsilon A F_m^{\,n+1}}{(n+1)\,eN}.$$

Setting $I=1$ gives

$$F_c=\left[\frac{(n+1)\,eN}{\varepsilon A}\right]^{1/(n+1)} .$$

So $F_c\propto N^{1/(n+1)}$. Heavier doping compresses the high-field region, and carriers then need a larger coefficient $\alpha$ to complete the same integral.

With $W=\varepsilon F_c/(eN)$ the same condition reads

$$\alpha(F_c)\,W=n+1 .$$

A layer with a uniform field $F_c$ would need a length $1/\alpha(F_c)$ to reach $I=1$. The triangular profile needs $n+1$ times that length.

The part of the layer between $0$ and $zW$ contributes the fraction $1-(1-z)^{n+1}$ of the integral. For $n=7$ the first quarter of the layer contributes 0.900 of it. 

## Problem 4: the breakdown voltage

*Find $V_B$ and its dependence on $N$. How does $M$ grow as $V$ approaches $V_B$?*

**Solution.** Put $F_m=F_c$ into the voltage formula of Problem 1:

$$V_B=\frac{\varepsilon F_c^2}{2eN}=\frac12\left(\frac{\varepsilon}{eN}\right)^{\frac{n-1}{n+1}}\left(\frac{n+1}{A}\right)^{\frac{2}{n+1}} .$$

The exponent of $N$ is the sum of two parts, $-1$ from the slope of the field and $2/(n+1)$ from $F_c^2$:

$$V_B\propto N^{-1+2/(n+1)}=N^{-(n-1)/(n+1)} .$$

For $n=7$ this is $N^{-3/4}$. The missing quarter power is the factor $F_c^2\propto N^{1/4}$.

Below breakdown, Problem 3 gives $I=(F_m/F_c)^{n+1}$, and Problem 1 gives $F_m\propto V^{1/2}$ at fixed $N$. Therefore

$$M=\frac{1}{1-(V/V_B)^{(n+1)/2}} .$$

For $n=7$ the exponent is 4, and at $V=\tfrac{9}{10}V_B$ the multiplication is 2.91.

## Problem 5: the unipolar drift-layer resistance

*The drift layer has exactly the thickness $W$ that is depleted at breakdown. In the on-state it is neutral over this thickness and carries an ohmic current of electrons alone, with density $N$ and mobility $\mu$. Find $R_{\rm on}$ as a function of $V_B$.*

**Solution.** "Unipolar" means that injected holes do not add to the conductivity, which is then $e\mu N$. The specific resistance is

$$R_{\rm on}=\frac{W}{e\mu N}.$$

Problem 1 at breakdown supplies both design quantities:

$$W=\frac{2V_B}{F_c},\qquad eN=\frac{\varepsilon F_c^2}{2V_B}.$$

Division gives

$$R_{\rm on}=\frac{4V_B^2}{\varepsilon\mu F_c^3}.$$

One factor of $V_B$ comes from the thickness and the other from the lower doping.

The square is not yet the full dependence on voltage, because $F_c$ varies from one design to the next. From $\alpha(F_c)W=n+1$ and $W=2V_B/F_c$,

$$F_c=\left[\frac{n+1}{2AV_B}\right]^{1/(n-1)} .$$

At fixed $A$, $\varepsilon$ and $\mu$ this leads to

$$R_{\rm on}\propto V_B^{\,2+3/(n-1)}=V_B^{(2n+1)/(n-1)} .$$

For $n=7$ the complete expression is

$$R_{\rm on}=\frac{2A^{1/2}V_B^{5/2}}{\varepsilon\mu}.$$

Doubling the required voltage then raises the resistance by a factor 5.66, whereas a constant $F_c$ would give a factor 4.

## Problem 6: can a thinner layer do better?

*Let the drift layer end at a thickness $L$ before the field has fallen to zero. A heavily doped n contact, idealised as infinitely thin, terminates the remaining field. For $n=7$ and a prescribed $V_B$, choose $N$ and $L$ to minimise the resistance.*

**Solution.** Describe the shape of the field by the fraction of $F_m$ that is lost across the layer:

$$\eta=\frac{eNL}{\varepsilon F_m},\qquad 0<\eta\le1,\qquad F(x)=F_m\left(1-\eta\frac{x}{L}\right).$$

The triangular field of the earlier problems is $\eta=1$. The voltage and the breakdown condition are now

$$V_B=F_mL\left(1-\frac{\eta}{2}\right),\qquad AF_m^7L\,g=1,\qquad g=\frac{1-(1-\eta)^8}{8\eta}.$$

Since $eN=\eta\varepsilon F_m/L$, the resistance is

$$R=\frac{L}{e\mu N}=\frac{L^2}{\varepsilon\mu\eta F_m}.$$

Eliminating $L$ from the two conditions gives $F_m^{-6}=AV_B\,g/(1-\eta/2)$. Inserting this and $L=V_B/[F_m(1-\eta/2)]$ into $R$,

$$R=\frac{A^{1/2}V_B^{5/2}}{\varepsilon\mu}\,\frac{g^{1/2}}{\eta\,(1-\eta/2)^{5/2}} .$$

Divide by the result of Problem 5 at the same $V_B$:

$$r(\eta)=\frac{R}{R_{\rm on}}=\frac{\sqrt{1-(1-\eta)^8}}{\eta^{3/2}(2-\eta)^{5/2}},\qquad r(1)=1 .$$

To find the minimum, set $y=1-\eta$ and $S=1+y^2+y^4+y^6$. The logarithmic derivative becomes

$$\eta(2-\eta)\frac{d\ln r}{d\eta}=D(y)=1-4y+\frac{4y^7}{S}.$$

Its own derivative is

$$D'(y)=-\frac{4}{S^2}\left[(1-y^{10})+2y^2(1-y^6)+3y^4(1-y^2)\right],$$

which is negative for $0\le y<1$. Because $D(0)=1$ and $D(1)=-2$, there is a single zero. On the side of larger $\eta$ the ratio $r$ increases with $\eta$, and on the other side it decreases, so the zero is the minimum. Numerically it lies at $\eta=$ 0.74994, just below $3/4$, where

$r_{\min}=$ 0.881.

The answer to the last part of the question is therefore yes. The end of a triangular profile adds resistance but holds little voltage: the last quarter of the layer has a quarter of the resistance and $(1/4)^2=1/16$ of the voltage. Cutting the layer short lowers the resistance for the same breakdown voltage.

## Problem 7: the GaN diode

*Apply the results to the vertical GaN diode with $N=$ 10¹⁶ cm⁻³ at 300 K, with the field along the c axis.*

**Solution.** The static dielectric constant along c is 10.4 (compiled value, Ioffe Institute), so $\varepsilon$ is this number times $\varepsilon_0$. The remaining inputs are assumed parameters of a model diode:

- the exponent $n=$ 7;
- an ionisation coefficient $\alpha_0=$ 5 × 10³ cm⁻¹ at the field $F_0=$ 2.5 MV/cm, which fixes $A=\alpha_0/F_0^7$;
- an electron mobility $\mu=$ 1000 cm²/(V s), the same for all dopings below.

The voltages and resistances that follow are those of this model, not measured properties of GaN.

In terms of the reference point, the critical field is

$$F_c=F_0\left[\frac{8eN}{\varepsilon\alpha_0F_0}\right]^{1/8}.$$

This gives $F_c=$ 2.53 MV/cm. The depleted width at breakdown is $W=\varepsilon F_c/(eN)=$ 14.6 µm, and half the product of the two is

$V_B=$ 1850 V.

The drift layer of this thickness has

$R_{\rm on}=4V_B^2/(\varepsilon\mu F_c^3)=$ 0.909 mΩ cm².

Changing the doping by a factor of 4 in either direction, with the layer thickness matched to $W$ each time, gives:

| $N$ (cm⁻³) | $F_c$ (MV/cm) | $W$ (µm) | $V_B$ (V) | $R_{\rm on}$ (mΩ cm²) |
|---|---|---|---|---|
| 2.50 × 10¹⁵ | 2.13 | 49.0 | 5220 | 12.2 |
| 10¹⁶ | 2.53 | 14.6 | 1850 | 0.909 |
| 4.00 × 10¹⁶ | 3.01 | 4.33 | 652 | 0.0676 |

From each row to the next, $V_B$ changes by the factor $4^{-3/4}=$ 0.354, where a constant critical field would give $1/4$.

The assumed ionisation strength enters weakly. At fixed $N$, $V_B\propto A^{-1/4}$, so doubling $\alpha_0$ multiplies the breakdown voltage by 0.841.

Finally, Problem 6 gives the best uniformly doped layer for the same $V_B$ of 1850 V. Its peak field is 2.51 MV/cm, its thickness 11.8 µm and its doping 9.18 × 10¹⁵ cm⁻³. The resistance is then 0.801 mΩ cm², compared with 0.909 mΩ cm² for the triangular field. Within the model, the optimum is a layer that is both thinner and slightly more lightly doped than the one in the question.